**Why G0W0 ionization energies depend on the exact-exchange fraction: two-level model and water**

In a two-level model with frozen orbitals the G0W0 level of the highest occupied orbital obeys ω = E0 + A/x − B/y, where Δ = ε_a − ε_i, K = (ia|ia), L = (ii|ia), Ω² = Δ(Δ+4K), A = 2L²Δ/Ω, B = 2K²Δ/Ω, and x and y are the distances to the hole pole ε_i − Ω and the particle pole ε_a + Ω. As long as the two hole channels together lower ω, the model's ionization energy I = −ω rises with the exchange fraction α only if (L/K)² exceeds a ratio R built from the motion of the two poles and the growth of the residues. For the model the program asserts Ω and Δ/Ω against a 2×2 RPA diagonalization, the pole formula against contour-deformation quadrature, the relaxation energy 2L²/(Δ+4K) against a direct energy minimization, all on the example, the four slope channels against finite differences on the example and on 200 random parameter sets, and their sign conditions and the criterion on the random sets. It also asserts that the critical L matches R, that L = 0 reverses the trend, and that the particle W channel, positive at K = 0.1 Ha, is negative at K = 0.5 Ha. For H2O in cc-pVDZ on PBE-based hybrids it asserts the pole sum against contour deformation, the linear shift of the frozen levels, the rise of I and of the gap, the fall of the hole term, and, for frozen orbitals, the fall of the relaxation energy and of the magnitude of the particle term and the positive effect of shifting G or W alone. The model gives a rise of 1.14 eV from α = 0 to 1, and a fall of 0.08 eV when L = 0. Water gives a rise of 0.75 eV from α = 0 to 0.75 with self-consistent orbitals and 0.86 eV with frozen PBE orbitals. The static term E0 acts against the trend with self-consistent orbitals and stays constant with frozen ones.

## Numerical check

```python
# Result under test: G0W0 level omega = E0 + Sigma_c(omega) of the HOMO i versus the
# exact-exchange fraction a of the starting hybrid (Hartree units, I = -omega).
# Two-level model, frozen orbitals: ei = ei0 - a*di, ea = ea0 + a*da, D = ea - ei,
# K=(ia|ia), L=(ii|ia), Om^2 = D(D+4K), A = 2L^2 D/Om, B = 2K^2 D/Om,
# Sigma_c = A/x - B/y, x = omega-ei+Om, y = ea+Om-omega, Z = 1/(1+A/x^2+B/y^2).
# d omega/da = Z(hG+hW+pG+pW): hole/particle term changed through G or through W.
# If hG+hW < 0, I rises iff (L/K)^2 > R. The same mechanism is tested on H2O (full direct RPA).
import numpy as np
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, dft, scf, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
EV = physical_constants['Hartree energy in eV'][0]
gl_t, gl_w = np.polynomial.legendre.leggauss(200)
NU = 0.5*(1+gl_t)/(1-gl_t)
NUW = gl_w/(1-gl_t)**2

def sigma_contour(om, eG, nocc, D, V, Lm):
    # Sigma_c from the imaginary-axis integral plus residues; W by matrix inversion
    def Wc(z2):
        inv = np.diag((z2-D**2)/(4*D)) - V
        return np.einsum('mk,km->m', Lm, np.linalg.solve(inv, Lm.T))
    d = om-eG
    W0 = Wc(0.0)
    s = -0.5*np.sum(W0*np.sign(d))
    for nu, w in zip(NU, NUW):
        s -= w/np.pi*np.sum((Wc(-nu**2)-W0)*d/(d**2+nu**2))
    for m in range(nocc):
        if d[m] < 0:
            s -= Wc(d[m]**2)[m]
    return s

def levels(p, a):
    ei = p['ei0']-a*p['di']; ea = p['ea0']+a*p['da']; D = ea-ei
    return ei, ea, D, np.sqrt(D*(D+4*p['K']))

def upfold(p, aGi, aGa, aWh, aWp):
    # middle eigenvalue and its weight; a separate fraction for each of four channels
    _, _, Dh, Oh = levels(p, aWh); _, _, Dp, Op = levels(p, aWp)
    u = np.sqrt(2*p['L']**2*Dh/Oh); v = np.sqrt(2*p['K']**2*Dp/Op)
    H = np.array([[p['E0'], u, v], [u, levels(p, aGi)[0]-Oh, 0], [v, 0, levels(p, aGa)[1]+Op]])
    e, c = np.linalg.eigh(H)
    return e[1], c[0, 1]**2

def fd(p, a, mask, h=1e-4):
    m = np.array(mask, float)
    return (upfold(p, *(a+h*m))[0]-upfold(p, *(a-h*m))[0])/(2*h)

def analytic(p, a):
    ei, ea, D, Om = levels(p, a); K, L = p['K'], p['L']
    om = upfold(p, a, a, a, a)[0]
    A, B = 2*L*L*D/Om, 2*K*K*D/Om
    x, y = om-ei+Om, ea+Om-om
    dD = p['di']+p['da']; dOm = (D+2*K)*dD/Om; eta = 2*K*dD/Om**2
    ch = [-A*p['di']/x**2, B*p['da']/y**2, A*(eta/x-dOm/x**2), B*(dOm/y**2-eta/y)]
    R = ((p['da']+dOm)/y**2-eta/y)/((p['di']+dOm)/x**2-eta/x)
    return dict(ei=ei, ea=ea, D=D, Om=Om, om=om, A=A, B=B, x=x, y=y, dOm=dOm, eta=eta,
                Z=1/(1+A/x**2+B/y**2), ch=np.array(ch), R=R)

def check_channels(p, a):
    r = analytic(p, a)
    num = np.array([fd(p, a, m) for m in np.eye(4)])
    assert np.allclose(num, r['Z']*r['ch'], rtol=1e-4, atol=1e-7)
    assert abs(fd(p, a, [1]*4)-r['Z']*r['ch'].sum()) < 1e-5
    assert abs(upfold(p, a, a, a, a)[1]-r['Z']) < 1e-10
    return r, num

P = dict(E0=-0.50, ei0=-0.25, ea0=0.05, di=0.25, da=0.15, K=0.10, L=0.12)
print("MODEL inputs (Ha): " + " ".join(f"{k}={v:.2f}" for k, v in P.items()))
print("a     ei      ea      D      Om     D/Om   relax   (Ha; D/Om pure)")
rows = []
for a in [0, 0.25, 0.5, 0.75, 1.0]:
    r = analytic(P, a); K, L, D, Om = P['K'], P['L'], r['D'], r['Om']
    e, c = np.linalg.eig(np.array([[D+2*K, 2*K], [-2*K, -D-2*K]]))
    X, Y = c[:, np.argmax(e)]
    assert abs(e.max()-Om) < 1e-12 and abs((X+Y)**2/(X*X-Y*Y)-D/Om) < 1e-12
    sc = sigma_contour(r['om'], np.array([r['ei'], r['ea']]), 1, np.array([D]),
                       np.array([[K]]), np.array([[L], [K]]))
    assert abs(sc-(r['A']/r['x']-r['B']/r['y'])) < 1e-8
    assert abs(r['om']-P['E0']-sc) < 1e-8
    v = 1e-3   # weak field mixing i and a; Hartree energy minimized over the angle
    res = minimize_scalar(lambda t: 2*D*np.sin(t)**2+2*K*np.sin(2*t)**2+2*v*np.sin(2*t),
                          bounds=(-0.02, 0.02), method='bounded', options={'xatol': 1e-11})
    r['relax'] = 2*L*L/(D+4*K)
    assert abs(-res.fun*(L/v)**2/r['relax']-1) < 1e-4
    assert abs(r['A']/Om-r['relax']) < 1e-12
    rows.append((a, r))
    print(f"{a:.2f} {r['ei']:.4f} {r['ea']:.4f} {D:.4f} {Om:.4f} {D/Om:.4f} {r['relax']:.4f}")
print("a     A       B       x      y      A/x    -B/y    Z     I(Ha)  I(eV)  (A,B Ha^2)")
for a, r in rows:
    print(f"{a:.2f} {r['A']:.5f} {r['B']:.5f} {r['x']:.4f} {r['y']:.4f} {r['A']/r['x']:.4f} "
          f"{-r['B']/r['y']:.4f} {r['Z']:.3f} {-r['om']:.4f} {-r['om']*EV:.2f}")
col = lambda f: np.diff([f(r) for _, r in rows])
assert (col(lambda r: -r['om']) > 0).all() and (col(lambda r: r['relax']) < 0).all()
assert (col(lambda r: r['A']) > 0).all() and (col(lambda r: r['B']/r['y']) < 0).all()
rise = rows[0][1]['om']-rows[-1][1]['om']
print(f"model rise of I, a=0->1: {rise:.4f} Ha = {rise*EV:.2f} eV")
a0 = 0.25
r, num = check_channels(P, a0)
print(f"a=0.25: dOm/da={r['dOm']:.4f} Ha, eta={r['eta']:.4f}, R={r['R']:.4f}, (L/K)^2={(P['L']/P['K'])**2:.2f}")
print("a=0.25 hG,pG,hW,pW (Ha):     " + " ".join(f"{c:+.4f}" for c in r['ch']))
print("a=0.25 Z*(hG,pG,hW,pW) (Ha): " + " ".join(f"{c:+.4f}" for c in r['Z']*r['ch']))
print(f"a=0.25 d omega/da: formula {r['Z']*r['ch'].sum():+.4f}, finite diff {fd(P, a0, [1]*4):+.4f} Ha")
Lc = brentq(lambda L: fd({**P, 'L': L}, a0, [1]*4), 1e-3, P['L'], xtol=1e-12)
Rc = analytic({**P, 'L': Lc}, a0)['R']
assert abs((Lc/P['K'])**2/Rc-1) < 1e-5
print(f"critical L at a=0.25: {Lc:.4f} Ha, (L/K)^2={(Lc/P['K'])**2:.4f}, R={Rc:.4f}")
I0 = [-upfold({**P, 'L': 0.0}, a, a, a, a)[0] for a, _ in rows]
assert (np.diff(I0) < 0).all()
print("L=0, I (Ha) for the five a: " + " ".join(f"{v:.4f}" for v in I0))
print(f"L=0 change of I, a=0->1: {I0[-1]-I0[0]:+.4f} Ha = {(I0[-1]-I0[0])*EV:+.2f} eV")
rK, numK = check_channels({**P, 'K': 0.5}, a0)
assert numK[3] < 0 < num[3]
print(f"K=0.50 Ha, a=0.25: Z*pW = {numK[3]:+.4f} Ha (sign flipped)")
rng = np.random.default_rng(1)
for _ in range(200):
    ei0, di = rng.uniform(-0.3, -0.2), rng.uniform(0.05, 0.3)
    q = dict(E0=ei0-di, ei0=ei0, ea0=ei0+rng.uniform(0.3, 0.6), di=di, da=rng.uniform(0.05, 0.3),
             K=rng.uniform(0.02, 0.5), L=rng.uniform(0.05, 0.3))
    a = rng.uniform(0.05, 0.95)
    s, n = check_channels(q, a)
    assert n[0] < 0 < n[1]
    if s['om'] <= s['ei']:
        assert n[2] < 0
    if abs(n[2]) > 1e-6:
        assert (n[2] < 0) == (2*q['K']*s['x'] < (s['D']+2*q['K'])*s['Om'])
    if abs(n[3]) > 1e-6:
        assert (n[3] > 0) == (s['Om']*s['D'] > 2*q['K']*(s['D']+s['ei']-s['om']))
    if abs(n.sum()) > 1e-6 and n[0]+n[2] < 0:
        assert (n.sum() < 0) == ((q['L']/q['K'])**2 > s['R'])

# ---------------- water ----------------
rOH, ang = 1.81, 104.5
sx, sz = rOH*np.sin(np.radians(ang/2)), rOH*np.cos(np.radians(ang/2))
mol = gto.M(atom=[['O', (0, 0, 0)], ['H', (sx, 0, sz)], ['H', (-sx, 0, sz)]],
            basis='cc-pvdz', unit='Bohr', verbose=0)
eri = mol.intor('int2e'); no = mol.nelectron//2; h = no-1
JK = lambda dm: (np.einsum('pqrs,rs->pq', eri, dm), np.einsum('prqs,rs->pq', eri, dm))
diag = lambda C, M: np.einsum('pi,pq,qi->i', C, M, C)

def gw(C, E0, eG, eW):
    g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, C, C, C[:, :no], C[:, no:], optimize=True)
    D = (eW[None, no:]-eW[:no, None]).ravel(); n = D.size
    V = g[:no, no:].reshape(n, n); Lm = g[h].reshape(-1, n)
    sD = np.sqrt(D)
    O2, T = np.linalg.eigh(sD[:, None]*(np.diag(D)+4*V)*sD[None, :])
    Om = np.sqrt(O2)
    w = 2*(Lm @ (sD[:, None]*T/np.sqrt(Om)))**2
    dh = lambda o: o-eG[:no, None]+Om
    dp = lambda o: o-eG[no:, None]-Om
    hole = lambda o: np.sum(w[:no]/dh(o))
    part = lambda o: np.sum(w[no:]/dp(o))
    om = brentq(lambda o: o-E0-hole(o)-part(o), eG[h]-Om[0]+1e-3, eG[h]+0.1, xtol=1e-12)
    assert abs(om-E0-sigma_contour(om, eG, no, D, V, Lm)) < 1e-6
    relax = 2*Lm[h] @ np.linalg.solve(np.diag(D)+4*V, Lm[h])
    assert abs(relax-np.sum(w[h]/Om)) < 1e-9
    Z = 1/(1+np.sum(w[:no]/dh(om)**2)+np.sum(w[no:]/dp(om)**2))
    return dict(eH=eG[h], gap=eW[no]-eW[h], Om=Om[0], relax=relax, E0=E0, hole=hole(om),
                part=part(om), Z=Z, I=-om, D=D)

alphas = [0, 0.25, 0.5, 0.75]
SC, FR, eFR = [], [], []
for a in alphas:
    mf = dft.RKS(mol); mf.conv_tol = 1e-10
    mf.xc = 'PBE,PBE' if a == 0 else f'{a}*HF + {1-a}*PBE, PBE'
    if a > 0:
        mf.grids = grids
    mf.kernel(); assert mf.converged
    C, dm, hc = mf.mo_coeff, mf.make_rdm1(), mf.get_hcore()
    J, Kx = JK(dm)
    E0 = diag(C, hc+J-0.5*Kx)[h]
    vxc = np.asarray(mf.get_veff(mol, dm))-J
    assert abs(E0-(mf.mo_energy[h]+diag(C, -0.5*Kx-vxc)[h])) < 1e-5
    if a == 0:
        grids, C0, dm0, E00 = mf.grids, C, dm, E0
        mx = dft.RKS(mol); mx.xc = 'PBE,'; mx.grids = grids
        slope = diag(C, -0.5*Kx-(np.asarray(mx.get_veff(mol, dm))-J))
    e = diag(C0, hc+np.asarray(mf.get_veff(mol, dm0)))
    eFR.append(e)
    assert np.abs(e-eFR[0]-a*slope).max() < 1e-7
    SC.append(gw(C, E0, mf.mo_energy, mf.mo_energy))
    FR.append(gw(C0, E00, e, e))
print(f"H2O cc-pVDZ, r(OH)={rOH} bohr, angle={ang} deg")
print(f"frozen level slopes <Sx-vx>: HOMO {slope[h]:+.4f} Ha, LUMO {slope[no]:+.4f} Ha")
assert slope[h] < 0 < slope[no]
for name, S in (('self-consistent orbitals', SC), ('frozen PBE orbitals', FR)):
    print(name + ": a eH gap Om_min relax E0 hole part (Ha) Z I(Ha) I(eV)")
    for a, s in zip(alphas, S):
        print(f"{a:.2f} " + " ".join(f"{s[k]:.4f}" for k in ('eH', 'gap', 'Om', 'relax', 'E0', 'hole', 'part'))
              + f" {s['Z']:.3f} {s['I']:.4f} {s['I']*EV:.2f}")
    dif = lambda k: np.diff([s[k] for s in S])
    assert (dif('I') > 0).all() and (dif('gap') > 0).all() and (dif('hole') < 0).all()
    a_, b_ = S[0], S[-1]
    print(f"  change of I, a=0->0.75 (Ha): static {a_['E0']-b_['E0']:+.4f} hole {a_['hole']-b_['hole']:+.4f}"
          f" particle {a_['part']-b_['part']:+.4f}")
    print(f"  total {b_['I']-a_['I']:+.4f} Ha = {(b_['I']-a_['I'])*EV:+.2f} eV")
assert (FR[-1]['D'] > FR[0]['D']).all()
assert (np.diff([s['relax'] for s in FR]) < 0).all()
assert (np.diff([s['part'] for s in FR]) > 0).all()
assert FR[-1]['I']-FR[0]['I'] > 0.5*(SC[-1]['I']-SC[0]['I'])
dG = gw(C0, E00, eFR[-1], eFR[0])['I']-FR[0]['I']
dW = gw(C0, E00, eFR[0], eFR[-1])['I']-FR[0]['I']
assert dG > 0 and dW > 0
print(f"frozen, a=0->0.75, shift in G only: {dG:+.4f} Ha = {dG*EV:+.2f} eV")
print(f"frozen, a=0->0.75, shift in W only: {dW:+.4f} Ha = {dW*EV:+.2f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
MODEL inputs (Ha): E0=-0.50 ei0=-0.25 ea0=0.05 di=0.25 da=0.15 K=0.10 L=0.12
a     ei      ea      D      Om     D/Om   relax   (Ha; D/Om pure)
0.00 -0.2500 0.0500 0.3000 0.4583 0.6547 0.0411
0.25 -0.3125 0.0875 0.4000 0.5657 0.7071 0.0360
0.50 -0.3750 0.1250 0.5000 0.6708 0.7454 0.0320
0.75 -0.4375 0.1625 0.6000 0.7746 0.7746 0.0288
1.00 -0.5000 0.2000 0.7000 0.8775 0.7977 0.0262
a     A       B       x      y      A/x    -B/y    Z     I(Ha)  I(eV)  (A,B Ha^2)
0.00 0.01885 0.01309 0.2655 0.9510 0.0710 -0.0138 0.780 0.4428 12.05
0.25 0.02036 0.01414 0.4146 1.1167 0.0491 -0.0127 0.885 0.4635 12.61
0.50 0.02147 0.01491 0.5716 1.2700 0.0376 -0.0117 0.930 0.4742 12.90
0.75 0.02231 0.01549 0.7317 1.4175 0.0305 -0.0109 0.953 0.4804 13.07
1.00 0.02297 0.01595 0.8930 1.5620 0.0257 -0.0102 0.966 0.4845 13.18
model rise of I, a=0->1: 0.0417 Ha = 1.14 eV
a=0.25: dOm/da=0.4243 Ha, eta=0.2500, R=0.0713, (L/K)^2=1.44
a=0.25 hG,pG,hW,pW (Ha):     -0.0296 +0.0017 -0.0380 +0.0016
a=0.25 Z*(hG,pG,hW,pW) (Ha): -0.0262 +0.0015 -0.0336 +0.0015
a=0.25 d omega/da: formula -0.0569, finite diff -0.0569 Ha
critical L at a=0.25: 0.0221 Ha, (L/K)^2=0.0487, R=0.0487
L=0, I (Ha) for the five a: 0.5128 0.5121 0.5114 0.5107 0.5100
L=0 change of I, a=0->1: -0.0028 Ha = -0.08 eV
K=0.50 Ha, a=0.25: Z*pW = -0.0083 Ha (sign flipped)
H2O cc-pVDZ, r(OH)=1.81 bohr, angle=104.5 deg
frozen level slopes <Sx-vx>: HOMO -0.3156 Ha, LUMO +0.1438 Ha
self-consistent orbitals: a eH gap Om_min relax E0 hole part (Ha) Z I(Ha) I(eV)
0.00 -0.2249 0.2590 0.2812 0.1025 -0.4937 0.1452 -0.0620 0.867 0.4105 11.17
0.25 -0.3015 0.3719 0.3934 0.0958 -0.4913 0.1271 -0.0594 0.910 0.4236 11.53
0.50 -0.3783 0.4838 0.5045 0.0900 -0.4892 0.1141 -0.0570 0.931 0.4320 11.76
0.75 -0.4552 0.5949 0.6148 0.0849 -0.4872 0.1040 -0.0548 0.944 0.4380 11.92
  change of I, a=0->0.75 (Ha): static -0.0064 hole +0.0412 particle -0.0073
  total +0.0275 Ha = +0.75 eV
frozen PBE orbitals: a eH gap Om_min relax E0 hole part (Ha) Z I(Ha) I(eV)
0.00 -0.2249 0.2590 0.2812 0.1025 -0.4937 0.1452 -0.0620 0.867 0.4105 11.17
0.25 -0.3037 0.3739 0.3966 0.0968 -0.4937 0.1282 -0.0595 0.909 0.4250 11.56
0.50 -0.3826 0.4887 0.5118 0.0919 -0.4937 0.1161 -0.0573 0.929 0.4348 11.83
0.75 -0.4615 0.6036 0.6270 0.0875 -0.4937 0.1066 -0.0552 0.942 0.4422 12.03
  change of I, a=0->0.75 (Ha): static +0.0000 hole +0.0386 particle -0.0069
  total +0.0318 Ha = +0.86 eV
frozen, a=0->0.75, shift in G only: +0.0189 Ha = +0.51 eV
frozen, a=0->0.75, shift in W only: +0.0211 Ha = +0.57 eV
ALL CHECKS PASSED
```
